# Layer-by-layer charge decay in a thick gated film: test program

```python
# Result under test: a gated film of equal layers, each with constant
# compressibility chi = dn/dmu, has sheet densities
#   n_j = 2 S sinh(q/2) cosh(q (N + 1/2 - j)) / sinh(q N),
#   2 cosh(q) = 2 + s,   s = 4 pi chi d / eps  (atomic units),
# so a thick film decays as exp(-kappa z) with kappa = q / d.
# S: total gated electrons per area, N: number of layers, j = 1 at the gate,
# d: layer spacing, eps: out-of-plane background dielectric constant.
# Program units: nm, eV, electrons per nm^2 (1 per nm^2 = 1e14 per cm^2).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j1

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
BOHR = const.physical_constants["Bohr radius"][0] * 1e9      # nm
K_B = const.k / const.e                                      # eV/K


def decay_per_layer(s):
    return 2 * np.arcsinh(np.sqrt(s) / 2)


def closed_profile(layers, s, total):
    q = decay_per_layer(s)
    j = np.arange(1, layers + 1)
    return (2 * total * np.sinh(q / 2) * np.cosh(q * (layers + 0.5 - j))
            / np.sinh(q * layers))


def sheet_profile(layers, d, eps, chi, total, gate_gap=1.7):
    """Equilibrium from pair potentials of charged sheets and a gate sheet."""
    z = d * np.arange(layers)
    pref = 2 * np.pi * COULOMB / eps
    matrix = np.zeros((layers + 1, layers + 1))
    matrix[:layers, :layers] = (np.eye(layers) / chi
                                - pref * abs(z[:, None] - z[None, :]))
    matrix[:layers, layers] = -1.0
    matrix[layers, :layers] = 1.0
    rhs = np.append(-pref * total * (z + gate_gap), total)
    return np.linalg.solve(matrix, rhs)[:layers]


def shoot_profile(density, coupling, layers, total, low, high):
    """Nonlinear layers n = density(u), integrated from the back layer."""
    def build(u_back):
        u, behind, found = u_back, 0.0, []
        for _ in range(layers):
            n = density(u)
            found.append(n)
            behind += n
            if behind > 10 * total:
                break
            u += coupling * behind
        return np.array(found[::-1])

    def mismatch(u_back):
        return min(build(u_back).sum(), 10 * total) - total

    root = brentq(mismatch, low, high, xtol=1e-20, rtol=1e-14, maxiter=1000)
    result = build(root)
    assert len(result) == layers
    assert abs(result.sum() / total - 1) < 1e-6
    return result


def hopping_profile(hop, coupling, chi, layers, total):
    """Self-consistent Hartree subbands with interlayer hopping."""
    n = np.full(layers, total / layers)
    links = hop * (np.eye(layers, k=1) + np.eye(layers, k=-1))
    change = np.inf
    for _ in range(6000):
        behind = total - np.cumsum(n)
        v = np.concatenate(([0.0], coupling * np.cumsum(behind[:-1])))
        energy, vectors = np.linalg.eigh(np.diag(v) + links)
        for m in range(1, layers + 1):
            mu = (total / chi + energy[:m].sum()) / m
            if m == layers or mu <= energy[m]:
                break
        new = vectors**2 @ (chi * np.maximum(mu - energy, 0.0))
        change = np.max(abs(new - n))
        n = n + 0.005 * (new - n)
    assert change < 1e-7 * total
    return n


# Example: model film with the layer spacing of MoS2 and rough monolayer-like
# K valleys lowest; in real multilayer MoS2 the Q valleys, which hop strongly
# between layers, form the band minimum and change the shares and the decay
d, eps, mass, flavours = 0.615, 6.0, 0.5, 4
layers, total = 10, 1.0
chi = flavours * mass / (4 * np.pi * KINETIC)
coupling = 4 * np.pi * COULOMB * d / eps
s = coupling * chi
q = decay_per_layer(s)
kappa = q / d
model = closed_profile(layers, s, total)

# Density of states by counting plane waves in a periodic square
side, e_fermi = 600.0, 0.1
k_axis = 2 * np.pi / side * np.arange(-150, 151)
k_squared = k_axis[:, None]**2 + k_axis[None, :]**2
counted = flavours * np.sum(KINETIC / mass * k_squared < e_fermi) / side**2
assert abs(counted / (chi * e_fermi) - 1) < 3e-3

# Closed profile against sheet electrostatics, thin to thick films
for count in (2, 3, 10, 25):
    for chi_test in (0.05 * chi, chi, 4 * chi):
        direct = sheet_profile(count, d, eps, chi_test, total)
        formula = closed_profile(count, coupling * chi_test, total)
        assert np.max(abs(direct - formula)) < 1e-9 * total

# Decay in a thick film, geometric law, and atomic-unit form of s
direct = sheet_profile(layers, d, eps, chi, total)
assert abs(np.log(direct[0] / direct[1]) / d - kappa) < 1e-7
geometric = total * (1 - np.exp(-q)) * np.exp(-q * np.arange(layers))
assert np.max(abs(direct - geometric)) < 1e-8
assert abs(2 * flavours * mass * (d / BOHR) / eps / s - 1) < 1e-6

# Weak and strong screening limits, from the sheet solution
weak, strong = 0.05, 1000.0
thick = sheet_profile(120, d, eps, weak / coupling, total)
weak_rate = np.log(thick[0] / thick[1])
assert abs(weak_rate / (np.sqrt(weak) * (1 - weak / 24)) - 1) < 5e-5
assert abs(weak_rate / np.sqrt(weak) - 1) > 1e-3
thick = sheet_profile(5, d, eps, strong / coupling, total)
assert abs(thick[1] / thick[0] * (strong + 2) - 1) < 1e-4

# Undoped parabolic layers: the band edge is never met in accumulation
edge = shoot_profile(lambda u: chi * max(u, 0.0), coupling, layers, total,
                     0.0, 1.0)
assert np.max(abs(edge - model)) < 1e-6

# Doped Dirac layers n = u^2 about u0: bulk compressibility 2 u0 sets decay
u0, dirac_coupling = 0.5, 2.0
expected = np.exp(-decay_per_layer(dirac_coupling * 2 * u0))
for sign in (1, -1):
    excess = shoot_profile(lambda u: 2 * u0 * u + sign * u * u,
                           dirac_coupling, 12, 1e-6, 0.0, 1e-3)
    assert abs(excess[1] / excess[0] / expected - 1) < 1e-5

# Neutral Dirac layers: algebraic tail, n^(-1/4) linear in the layer index
neutral = shoot_profile(lambda u: u * u, 1.0, 400, 1.0, 0.0, 1.0)
dirac_slope = (neutral[79]**-0.25 - neutral[39]**-0.25) / 40
assert abs(dirac_slope / np.sqrt(1 / 6) - 1) < 5e-3

# Temperature


def thermal(temperature):
    kt = K_B * temperature
    return shoot_profile(lambda u: chi * kt * np.logaddexp(0.0, u / kt),
                         coupling, layers, total, -3.0, 1.0)


assert np.max(abs(thermal(1.0) - model)) < 2e-3
cold, warm = thermal(10.0), thermal(200.0)
warm_ratio = warm[1:] / warm[:-1]
assert warm_ratio[3] > 2 * warm_ratio[0]

# Interlayer hopping
no_hop = hopping_profile(0.0, coupling, chi, 5, total)
assert np.max(abs(no_hop - closed_profile(5, s, total))) < 1e-6
hop_small = hopping_profile(0.02, coupling, chi, 5, total)
hop_large = hopping_profile(0.05, coupling, chi, 5, total)

# In-layer exchange, not screened by carriers, three-layer energy minimum
eps_plane = 15.0
integral = quad(lambda x: (j1(x) / x)**2, 0, 200, limit=500)[0]
assert abs(integral - 4 / (3 * np.pi)) < 1e-5
exchange = (2 / np.pi * np.sqrt(4 * np.pi / flavours)
            * COULOMB / np.sqrt(eps * eps_plane))


def three_layer_minimum(strength):
    n2 = np.arange(0, 0.25, 0.0002)[:, None]
    n3 = np.arange(0, 0.06, 0.0002)[None, :]
    n1 = total - n2 - n3
    energy = coupling / 2 * ((n2 + n3)**2 + n3**2)
    for n in (n1, n2, n3):
        energy = energy + n**2 / (2 * chi) - 2 / 3 * strength * n**1.5
    a, b = np.unravel_index(np.argmin(energy), energy.shape)
    assert a < n2.size - 1 and b < n3.size - 1
    return np.array([n1[a, b], n2[a, 0], n3[0, b]])


plain_three = three_layer_minimum(0.0)
assert np.max(abs(plain_three - closed_profile(3, s, total))) < 4e-4
with_exchange = three_layer_minimum(exchange)

# Second valley set above the first, without interlayer hopping:
# rough onset, flavour count and mass
onset, flavours_2, mass_2 = 0.15, 6, 0.6
chi_2 = flavours_2 * mass_2 / (4 * np.pi * KINETIC)
valleys = shoot_profile(
    lambda u: chi * max(u, 0.0) + chi_2 * max(u - onset, 0.0),
    coupling, layers, total, 0.0, 1.0)

# Fields and band bending
to_field = const.e * 1e18 / const.epsilon_0 / 1e8   # MV/cm per (1/nm^2)
eps_oxide, oxide_limit, gap = 3.9, 10.0, 1.3
oxide_field = total * to_field / eps_oxide
film_field = (total - model[0]) * to_field / eps
bending = (model[0] - model[-1]) / chi
assert oxide_field > oxide_limit and bending < gap


def percent(profile, count=4):
    return " ".join(f"{100 * x / total:.3g}" for x in profile[:count])


print(f"layer spacing d = {d:.3f} nm (rough)")
print(f"background constant eps = {eps:.1f} (rough)")
print(f"mass = {mass:.2f} m_e, flavours = {flavours} (rough)")
print(f"layers N = {layers}, gated density = {total * 1e14:.2e} cm^-2")
print(f"gated charge = {total * 1e20 * const.e:.2f} uC/cm2")
print(f"compressibility chi = {chi * 1e14:.3e} cm^-2 eV^-1")
print(f"potential step per density w = {coupling:.4f} eV nm^2")
print(f"screening number s = {s:.3f}")
print(f"decay per layer q = {q:.4f}")
print(f"decay constant kappa = {kappa:.3f} nm^-1")
print(f"decay constant kappa = {kappa / 10:.4f} angstrom^-1")
print(f"decay length 1/kappa = {1 / kappa:.4f} nm")
print(f"decay length 1/kappa = {10 / kappa:.3f} angstrom")
print(f"layer-to-layer ratio exp(-q) = {np.exp(-q):.4f}")
print(f"top-layer share 1-exp(-q) = {1 - np.exp(-q):.4f}")
print(f"continuum kappa = {np.sqrt(s) / d:.3f} nm^-1")
print(f"continuum ratio exp(-sqrt(s)) = {np.exp(-np.sqrt(s)):.4f}")
for index in range(4):
    print(f"n_{index + 1} = {model[index] * 1e14:.3e} cm^-2, "
          f"Fermi energy = {1e3 * model[index] / chi:.3f} meV")
print(f"sheet solution n_2/n_1 = {direct[1] / direct[0]:.4f}")
print(f"band bending = {bending:.4f} eV; rough gap = {gap:.1f} eV")
print(f"field between layers 1 and 2 = {film_field:.2f} MV/cm")
print(f"SiO2 field for same charge = {oxide_field:.1f} MV/cm")
print(f"SiO2 breakdown, rough = {oxide_limit:.0f} MV/cm")
print("Shares of layers 1, 2, 3, 4 in percent:")
print(f"  model: {percent(model)}")
print(f"  10 K: {percent(cold)}")
print(f"  200 K: {percent(warm)}")
print(f"  hopping 0.02 eV: {percent(hop_small)}")
print(f"  hopping 0.05 eV: {percent(hop_large)}")
print(f"  second valleys: {percent(valleys)}")
print(f"  (onset {onset} eV, {flavours_2} flavours, mass {mass_2} m_e)")
print("Three-layer film, shares in percent:")
print(f"  without exchange: {percent(plain_three, 3)}")
print(f"  unscreened exchange: {percent(with_exchange, 3)}")
print(f"  (in-plane constant {eps_plane:.0f}, rough)")
print("200 K ratios n_(j+1)/n_j, j=1..5: "
      + " ".join(f"{x:.3f}" for x in warm_ratio[:5]))
for eps_try in (4.0, 10.0):
    q_try = decay_per_layer(s * eps / eps_try)
    print(f"eps = {eps_try:.0f}: 1/kappa = {d / q_try:.4f} nm, "
          f"ratio = {np.exp(-q_try):.4f}")
print(f"neutral Dirac slope of n^(-1/4) = {dirac_slope:.4f} per layer")
print(f"  continuum value sqrt(1/6) = {np.sqrt(1 / 6):.4f} per layer")
print("every check passed")
```

It prints:

```
layer spacing d = 0.615 nm (rough)
background constant eps = 6.0 (rough)
mass = 0.50 m_e, flavours = 4 (rough)
layers N = 10, gated density = 1.00e+14 cm^-2
gated charge = 16.02 uC/cm2
compressibility chi = 4.177e+14 cm^-2 eV^-1
potential step per density w = 1.8548 eV nm^2
screening number s = 7.748
decay per layer q = 2.2664
decay constant kappa = 3.685 nm^-1
decay constant kappa = 0.3685 angstrom^-1
decay length 1/kappa = 0.2714 nm
decay length 1/kappa = 2.714 angstrom
layer-to-layer ratio exp(-q) = 0.1037
top-layer share 1-exp(-q) = 0.8963
continuum kappa = 4.526 nm^-1
continuum ratio exp(-sqrt(s)) = 0.0618
n_1 = 8.963e+13 cm^-2, Fermi energy = 214.566 meV
n_2 = 9.294e+12 cm^-2, Fermi energy = 22.248 meV
n_3 = 9.637e+11 cm^-2, Fermi energy = 2.307 meV
n_4 = 9.992e+10 cm^-2, Fermi energy = 0.239 meV
sheet solution n_2/n_1 = 0.1037
band bending = 0.2146 eV; rough gap = 1.3 eV
field between layers 1 and 2 = 3.13 MV/cm
SiO2 field for same charge = 46.4 MV/cm
SiO2 breakdown, rough = 10 MV/cm
Shares of layers 1, 2, 3, 4 in percent:
  model: 89.6 9.29 0.964 0.0999
  10 K: 89.6 9.29 0.917 0.102
  200 K: 89.2 8.46 1.24 0.418
  hopping 0.02 eV: 89.3 8.47 1.85 0.317
  hopping 0.05 eV: 88.2 8.31 2.55 0.798
  second valleys: 91.6 7.57 0.785 0.0814
  (onset 0.15 eV, 6 flavours, mass 0.6 m_e)
Three-layer film, shares in percent:
  without exchange: 89.6 9.3 1.06
  unscreened exchange: 95.3 4.68 0
  (in-plane constant 15, rough)
200 K ratios n_(j+1)/n_j, j=1..5: 0.095 0.146 0.337 0.506 0.629
eps = 4: 1/kappa = 0.2360 nm, ratio = 0.0738
eps = 10: 1/kappa = 0.3287 nm, ratio = 0.1540
neutral Dirac slope of n^(-1/4) = 0.4082 per layer
  continuum value sqrt(1/6) = 0.4082 per layer
every check passed
```
